# Resistance of a two-dimensional strip with diffuse edges

A degenerate two-dimensional electron gas with a circular Fermi line fills a strip $0<y<W$, infinitely long in $x$. A weak static electric field $E$ acts along $x$, and there is no magnetic field. Impurities scatter isotropically with relaxation time $\tau$, so the bulk mean free path is $l=v_F\tau$. Both edges are fully diffuse: an electron leaves an edge with no memory of its direction of arrival. Many transverse quantum modes are occupied, so the motion between collisions is classical.

Let $\theta$ be the angle between the velocity and the $x$ axis, $s=|\sin\theta|$, and $k=W/l$. The conductivity $\sigma$ of the strip is the current density averaged over the width, divided by $E$; $\sigma_0$ is its bulk value, and $\rho=1/\sigma$, $\rho_0=1/\sigma_0$.

## Part (a)

**Question.** Find the non-equilibrium distribution at each point of the strip.

**Answer.** Write the distribution as $f_0(\varepsilon)+f_1$, with $f_1$ linear in $E$. For charge $-e$ the force is $-eE$, and $\partial f_0/\partial p_x=v_xf_0'$. The steady linearized Boltzmann equation is

$$v_y\frac{\partial f_1}{\partial y}-eEv_xf_0'=-\frac{f_1-\langle f_1\rangle}{\tau},$$

where $\langle\cdot\rangle$ is the average over $\theta$. It represents the electrons scattered into a given direction. Set $f_1=eEl\,f_0'\,g(y,\theta)$ and divide by $eEv_Ff_0'$. Since $l=v_F\tau$,

$$l\sin\theta\,\frac{\partial g}{\partial y}=\cos\theta-g+\langle g\rangle. \qquad (1)$$

The source $\cos\theta$ changes sign under $\theta\to\pi-\theta$, which reverses $v_x$ and keeps $v_y$. We seek a solution with the same oddness, for which $\langle g\rangle=0$. There is then no density change and no transverse field.

A diffuse edge emits a distribution independent of angle, its constant being fixed by zero net particle flow through the edge. The arriving flow is the integral of $|\sin\theta|\,g$ over incoming angles, which vanishes by the oddness. The emitted constant is therefore zero: $g(0,\theta)=0$ for $\sin\theta>0$ and $g(W,\theta)=0$ for $\sin\theta<0$.

For $\sin\theta>0$, equation (1) with $\langle g\rangle=0$ has the particular solution $\cos\theta$ and the homogeneous solution $e^{-y/(ls)}$. The condition at $y=0$ gives

$$g=\cos\theta\left[1-e^{-y/(ls)}\right],\qquad \sin\theta>0. \qquad (2)$$

For $\sin\theta<0$ the other edge emits, and $y$ is replaced by $W-y$. Both expressions are odd under $\theta\to\pi-\theta$, as assumed.

## Part (b)

**Question.** Express $\sigma/\sigma_0$ as a single integral over angle.

**Answer.** The current density is proportional to $\int_0^{2\pi}\cos\theta\,g\,d\theta$. In the bulk $g=\cos\theta$ and this integral is $\pi$. Hence

$$\frac{\sigma}{\sigma_0}=\frac{1}{\pi W}\int_0^Wdy\int_0^{2\pi}d\theta\,\cos\theta\,g .$$

The average of the bracket in (2) over the width is

$$\frac1W\int_0^W\left[1-e^{-y/(ls)}\right]dy=1-\frac{s}{k}\left(1-e^{-k/s}\right).$$

The four quadrants of $\theta$ contribute equally, so with $F(k)=\sigma/\sigma_0$

$$F(k)=\frac4\pi\int_0^{\pi/2}\cos^2\theta\left[1-\frac sk\left(1-e^{-k/s}\right)\right]d\theta. \qquad (3)$$

The first term integrates to 1, because $\int_0^{\pi/2}\cos^2\theta\,d\theta=\pi/4$.

## Part (c)

**Question.** Find the resistivity ratio of a wide strip, $W\gg l$, to first order in $l/W$. How large is the error?

**Answer.** In (3) separate the term without the exponential. With $\int_0^{\pi/2}\cos^2\theta\sin\theta\,d\theta=1/3$,

$$F=1-a+R,\qquad a=\frac{4}{3\pi k},\qquad R=\frac{4}{\pi k}\int_0^{\pi/2}\cos^2\theta\,s\,e^{-k/s}\,d\theta .$$

Because $s\le1$, the exponential is at most $e^{-k}$, so $0<R<a\,e^{-k}$. The conductivity thus has no further inverse powers of $k$. Inverting $1-a$ gives $1+a+a^2+\dots$, and therefore

$$\boxed{\frac{\rho}{\rho_0}=1+\frac{4l}{3\pi W}+O\!\left(\frac{l^2}{W^2}\right)}$$

The quadratic term comes from the inversion. Apart from $R$, the strip conducts like bulk material of width $W-4l/(3\pi)$: each edge removes the equivalent of a layer $2l/(3\pi)$ thick.

At $l/W=0.1$ the integral gives $\rho/\rho_0=1.0443$ and the formula 1.0424, so the formula misses 4% of the increase over the bulk. At $l/W=1$ the values are 1.531 and 1.424, and it misses 20% of the increase.

## Part (d)

**Question.** Find the leading behaviour of $\sigma/\sigma_0$ for a narrow strip, $W\ll l$. Then find the corrections through order $k^2$.

**Answer.** Expanding the exponential in (3) at fixed angle would give an integral that diverges at $\theta=0$. Two derivatives of $kF$ avoid this. From (3),

$$kF=\frac4\pi\int_0^{\pi/2}\cos^2\theta\left[k-s\left(1-e^{-k/s}\right)\right]d\theta,$$

$$(kF)'=\frac4\pi\int_0^{\pi/2}\cos^2\theta\left(1-e^{-k/s}\right)d\theta,\qquad
(kF)''=\frac4\pi\int_0^{\pi/2}\frac{\cos^2\theta}{s}\,e^{-k/s}\,d\theta .$$

Both $kF$ and $(kF)'$ tend to zero as $k\to0$: their integrands are bounded and vanish at every $\theta>0$.

Substitute $\sin\theta=1/\cosh t$. Then $\cos\theta=\tanh t$. Differentiation gives $\cos\theta\,d\theta=-(\sinh t/\cosh^2t)\,dt$, so $d\theta/\sin\theta=-dt$. The limits $\theta=0,\pi/2$ become $t=\infty,0$, and

$$(kF)''=\frac4\pi\int_0^\infty\tanh^2t\;e^{-k\cosh t}\,dt=\frac4\pi(I_1-I_2),$$

$$I_1=\int_0^\infty e^{-k\cosh t}dt,\qquad I_2=\int_0^\infty\frac{e^{-k\cosh t}}{\cosh^2t}\,dt .$$

*The integral $I_1$.* Use $\cosh t=(e^t+e^{-t})/2$ and expand the factor $e^{-ke^{-t}/2}$, whose exponent is small for all $t\ge0$:

$$I_1=\int_0^\infty e^{-ke^t/2}dt-\frac k2\int_0^\infty e^{-t}e^{-ke^t/2}dt+O(k^2).$$

The second integral is $1+O(k\ln(1/k))$. In the first put $v=ke^t/2$ and $x=k/2$, then integrate by parts:

$$\int_x^\infty\frac{e^{-v}}{v}dv=-e^{-x}\ln x+\int_x^\infty e^{-v}\ln v\,dv .$$

Euler's constant is $\gamma=-\int_0^\infty e^{-v}\ln v\,dv$, and $\int_0^xe^{-v}\ln v\,dv=x\ln x-x+O(x^2\ln x)$. The right side is therefore

$$-\ln x+x\ln x-\gamma-x\ln x+x+O(x^2\ln x)=-\ln x-\gamma+x+O(x^2\ln x).$$

With $x=k/2$, the term $+k/2$ cancels the $-k/2$ from the second integral:

$$I_1=\ln\frac2k-\gamma+O\!\left(k^2\ln\frac1k\right).$$

*The integral $I_2$.* Expand the exponential to first order, using $\int_0^\infty dt/\cosh^2t=1$ and $\int_0^\infty dt/\cosh t=\pi/2$:

$$I_2=1-\frac{\pi k}{2}+O\!\left(k^2\ln\frac1k\right).$$

The remainder has this size because its integrand is at most $k^2/2$ up to $\cosh t\sim1/k$, a range of length about $\ln(2/k)$. Beyond it the integrand is at most $k/\cosh t$, which integrates to order $k^2$.

*Integration.* Thus

$$(kF)''=\frac4\pi\left[\ln\frac2k-\gamma-1+\frac{\pi k}{2}\right]+O\!\left(k^2\ln\frac1k\right).$$

Integrating $\ln(2/k)$ once from zero gives $k\ln(2/k)+k$, and twice gives $\frac{k^2}{2}\left[\ln(2/k)+\frac32\right]$. A constant $c$ gives $ck^2/2$, and $\pi k/2$ gives $\pi k^3/12$. Dividing by $k$,

$$F=\frac{2k}{\pi}\left[\ln\frac2k+\frac12-\gamma\right]+\frac{k^2}{3}+O\!\left(k^3\ln\frac1k\right). \qquad (4)$$

The leading term is

$$\boxed{\frac{\sigma}{\sigma_0}\simeq\frac{2W}{\pi l}\ln\frac lW}\qquad (W\ll l).$$

Its error, as a fraction of this leading term, is approximately $C/\ln(l/W)$ with $C=\ln2+\frac12-\gamma=0.616$, which falls slowly. The integral exceeds the leading logarithm by 13% of the latter at $l/W=100$, and still by 3% at $l/W=10^8$. Form (4) is far better: at $l/W=10$ it gives 0.1891, against 0.1890 from the integral.

## Part (e)

**Question.** Explain the logarithm physically. When does quantum mechanics change it?

**Answer.** For $s\gg k$ the bracket in (3) is approximately $k/(2s)$. Multiplied by $l$, this is $W/(2s)$, half the chord from edge to edge. An electron found at a random point of its chord has been accelerated, on average, over half of it. These angles contribute

$$\frac4\pi\int_{\sim k}^{\sim1}\frac{k}{2\theta}\,d\theta\simeq\frac{2k}{\pi}\ln\frac1k .$$

Every factor of ten in angle well inside the range from $W/l$ to one adds nearly the same amount; those at the two ends add somewhat less. Below $\theta\sim W/l$ the chord exceeds $l$, and impurities limit the path instead. There the bracket is at most one, so this range adds a term of order $k$ without a logarithm.

In a strip with hard walls the transverse wavenumber is a multiple of $\pi/W$, so the smallest angle is about $\pi/(k_FW)$, where $k_F$ is the Fermi wavenumber. The classical result needs $\pi/(k_FW)\ll W/l$. At fixed $l$ and $k_F$ this fails when $W$ becomes too small, so the narrow limit is an intermediate regime. If the integral over angle is replaced by a sum over modes, the smallest mode angle then sets the lower cutoff in place of $W/l$. While many modes remain, $\ln(l/W)$ is replaced by approximately $\ln(k_FW/\pi)$; with only a few modes no large logarithm is left.

## Part (f)

**Question.** Suppose that a fraction $p<1$ of the electrons is reflected specularly at each edge, independently of angle. How do the two limits change?

**Answer.** Specular reflection reverses $v_y$. By the symmetry of the strip, an electron arriving at $y=0$ has the same $g$ as one arriving at $y=W$ with the reflected angle. Thus $g(0,\theta)=p\,g(W,\theta)$ for $\sin\theta>0$. Inserting $g=\cos\theta\,[1-Ae^{-y/(ls)}]$ gives

$$1-A=p\left(1-Ae^{-k/s}\right)\quad\Rightarrow\quad A=\frac{1-p}{1-pe^{-k/s}} .$$

The bracket in (3) becomes $1-A(s/k)(1-e^{-k/s})$.

In a wide strip $A\to1-p$, and the first-order resistivity increase is $(1-p)\,4l/(3\pi W)$.

In a narrow strip put $u=k/s\ll1-p$. Then $(1-e^{-u})/u\simeq1-u/2$ and $A\simeq1-pu/(1-p)$, so the bracket is

$$\frac u2+\frac{pu}{1-p}=\frac u2\,\frac{1+p}{1-p}.$$

This holds for $s\gg k/(1-p)$, so the angular integral gives the logarithm $\ln[(1-p)/k]$. At fixed $p<1$ and $k\to0$ this tends to $\ln(1/k)$, and the leading logarithm is multiplied by $(1+p)/(1-p)$. The condition is $\ln(1/k)\gg\ln[1/(1-p)]$, together with $\ln(1/k)\gg1$.

Stepwise numerical integration of (1) across the strip was compared with the angular integral at $W/l=0.001$, 0.1, 1 and 10, for $p=0$ and $p=0.5$. The largest relative difference was $3\times10^{-7}$.

## Part (g)

**Question.** An electron gas has density $n=3\times10^{11}\ \mathrm{cm^{-2}}$ and mobility $\mu=10^6\ \mathrm{cm^2/Vs}$. Find the sheet resistance of strips 100 µm and 1 µm wide with diffuse edges.

**Answer.** With spin degeneracy, $k_F=\sqrt{2\pi n}=0.137\ \mathrm{nm^{-1}}$. From $\mu=e\tau/m$ and $v_F=\hbar k_F/m$ the mass cancels in $l$:

$$l=\frac{\hbar k_F\mu}{e}=9.04\ \text{µm},\qquad \rho_0=\frac{1}{ne\mu}=20.8\ \Omega .$$

*Wide strip.* Here $k=100/9.04=11.07$, and the formula gives $\rho/\rho_0=1+4/(3\pi\times11.07)=1.038$. The integral gives 1.040, hence 21.6 Ω.

*Narrow strip.* Here $k=0.1107$, $\ln(l/W)=2.20$ and $2k/\pi=0.0704$. The leading logarithm is $0.0704\times2.20=0.155$. Form (4) gives $0.0704\times(2.20+0.616)+0.004=0.202$, in agreement with the integral. The sheet resistance is $20.8/0.202=103\ \Omega$, about five times the bulk value. The leading logarithm alone is 23% below the integral.

Electrons moving within 10° of the strip axis carry 54% of the current in this narrow strip, against 22% in the bulk.

## Part (h)

**Question.** The parameters are rough typical values for a high-mobility GaAs quantum well at about 1.5 K. How far can the result for the 1 µm strip be trusted in such a device?

**Answer.** The least certain assumption is the fully diffuse edge. Smooth, gate-defined edges can reflect largely specularly; etched edges are usually rougher. With $p=0.5$, all else fixed, $\sigma/\sigma_0$ rises from 0.202 to 0.366. This is a factor of 1.8, not the asymptotic 3 of part (f), because $k$ is not small enough for the logarithm to dominate. An angle-independent $p$ is itself an idealization: a rough edge reflects grazing electrons more specularly than steep ones, and grazing electrons are the ones that produce the logarithm. A common model for roughness of rms height $\delta$ is $p=\exp[-(2k_F\delta\sin\theta)^2]$. Used in the bracket of part (f), it gives $p=0.80$ at 10° and $\sigma/\sigma_0=0.37$ for $\delta=10$ nm, and still 0.225 for $\delta=50$ nm. Since this $p$ tends to one as $\theta\to0$, the narrow-strip logarithm describes an edge that stays diffuse down to angles of order $W/l$.

The second doubtful assumption is isotropic scattering. Remote donors in these wells deflect electrons mainly by small angles. As an extreme case, replace the collision term $-g$ in (1) by $\partial^2g/\partial\theta^2$, which leaves the bulk solution $\cos\theta$ and the transport length $l$ unchanged. A grid solution then gives 0.164, against 0.202 for isotropic scattering on the same grid, a reduction of about 18%. Halving the grid spacing raised the small-angle value from 0.163 to 0.164. The grid error is of first order in the spacing, and extrapolating it to zero gives 0.166; the reduction stays at about 18%.

Discrete modes matter less. There are 43, and the lowest has an angle of 0.023 rad, compared with $W/l=0.111$. Replacing the integral over $s$ by a sum over $s_n=n\pi/(k_FW)$ at fixed $k_F$ gives 0.188, a reduction of 7%. The sum omits half a cell at $s=0$, where the bracket is one. The expected loss is $(4/\pi)\times\pi/(2k_FW)=2/(k_FW)=0.015$, which accounts for the difference.

The width $W$ is the electrical width. If 100 nm at each edge of a 1 µm channel were depleted, with $n$ and $\mu$ fixed, the conductance would fall by 31%. The loss of width accounts for 20%, and stronger edge scattering for the rest.

Thermal smearing is small, since $k_BT/E_F=0.012$ for an effective mass of $0.067\,m_e$. The estimate $v_F\hbar E_F/(k_BT)^2$ puts the electron-electron scattering length near 100 µm. This is an order of magnitude only, but it lies well above both $l$ and $W$, which supports neglecting these collisions at 1.5 K.

The value 103 Ω is therefore the answer for ideal diffuse edges and isotropic scatterers. In a real channel, half-specular edges alone would lower it by a factor of 1.8, and fully specular edges would restore the bulk value of 20.8 Ω. The numerical output below lists the values for edges with angle-independent $p$.

## Calculated quantities

```
Largest relative gap, marched equation vs F: 3.2e-07
F - (1 - 4/(3 pi k)) at k=5: 9.04e-05
Constant ln2 + 1/2 - gamma: 0.6159
l/W | F | 1/F | 1+4l/(3 pi W)   (dimensionless)
 0.05 | 0.97878 | 1.02168 | 1.02122
 0.10 | 0.95756 | 1.04432 | 1.04244
 0.50 | 0.79738 | 1.25411 | 1.21221
 1.00 | 0.65333 | 1.53062 | 1.42441
l/W | F | leading log | full narrow form | F/leading log
1e+01 | 1.8900e-01 | 1.4659e-01 | 1.8913e-01 | 1.2893
1e+02 | 3.3272e-02 | 2.9317e-02 | 3.3272e-02 | 1.1349
1e+04 | 6.2556e-04 | 5.8635e-04 | 6.2556e-04 | 1.0669
1e+08 | 1.2119e-07 | 1.1727e-07 | 1.2119e-07 | 1.0334
Density 3.0e+11 cm^-2, mobility 1.0e+06 cm^2/Vs
Effective mass 0.067 m_e, temperature 1.5 K
Fermi wavenumber: 0.1373 nm^-1
Fermi energy: 10.72 meV
Bulk mean free path l: 9.037 um
Bulk sheet resistance: 20.81 ohm
Wide strip W: 100 um, W/l = 11.066
  rho/rho0 from F: 1.03988
  rho/rho0 from 1+4l/(3 pi W): 1.03835
  sheet resistance from F: 21.63 ohm
Narrow strip W: 1.0 um, W/l = 0.1107, ln(l/W) = 2.201
  sigma/sigma0 from F: 0.2024
  sigma/sigma0, leading log: 0.1551
  sigma/sigma0, full narrow form: 0.2025
  sheet resistance from F: 102.8 ohm
  current share within 10 deg of axis: 0.545 (bulk 0.220)
Neglected effects, narrow strip:
  sigma/sigma0 with half-specular edges (p=0.5): 0.3664
  grid solver, isotropic scattering: 0.2017
  grid solver, small-angle scattering: 0.1644 (coarse grid 0.1630)
  transverse modes: 43, lowest mode angle 0.0229 rad, W/l 0.1107
  sigma/sigma0 from mode sum: 0.1883
  conductance loss if 100 nm per edge is depleted: 31.3 %
  kT/E_F: 0.0121
  electron-electron length, order of magnitude: 100 um
```
